# Structure factor and Coulomb scattering of dilute hard-core interface charges

An exclusion radius of 2.5 nm around interface charges of density \(10^{12}\ \mathrm{cm^{-2}}\) lowers the computed transport scattering rate in a silicon channel by 14%, and the quantum scattering rate by 17%, to first order in the charge density. The number of charges, the potential of each and the electron density are unchanged. The excluded discs, of radius 2.5 nm, would each hold 0.196 charges if placement were random. This appendix derives how the 0.196 turns into the other two numbers, and where the result stops being valid.

## 1. What is averaged

Let \(N\) equal point charges lie in a plane of area \(\Omega\) with periodic boundaries, at density \(n=N/\Omega\). No two are closer than \(R\), and placement is otherwise without preference. Define

\[
x=\pi nR^2 ,\qquad x\ll1 .
\]

If one charge gives an electron the potential energy \(u(\mathbf r)\) in the channel plane, with transform \(U(q)=\int u\,e^{-i\mathbf q\cdot\mathbf r}d^2r\), then all charges together give

\[
V(\mathbf q)=U(q)\sum_j e^{-i\mathbf q\cdot\mathbf r_j},\qquad
\langle|V(\mathbf q)|^2\rangle=N|U(q)|^2S(q),
\]
\[
S(q)=\frac1N\Big\langle\Big|\sum_j e^{i\mathbf q\cdot\mathbf r_j}\Big|^2\Big\rangle .
\]

Here \(U\) includes linear screening by the channel. Only \(\mathbf q\ne0\) matters: the \(\mathbf q=0\) term is a uniform potential, which shifts energies and does not scatter. Below, \(S(0)\) means the limit \(q\to0\) in a large area.

The \(N\) terms with equal indices contribute 1 to \(S\). For unequal indices, let \(n^2g(r)\) be the density of ordered pairs at separation \(r\). Then

\[
S(q)=1+n\int g(r)e^{i\mathbf q\cdot\mathbf r}d^2r
=1+n\int[g(r)-1]e^{i\mathbf q\cdot\mathbf r}d^2r .
\]

The second form holds because a constant has no Fourier component at \(\mathbf q\neq0\). Random placement has \(g=1\) and hence \(S=1\).

## 2. The dilute structure factor

To lowest order in density, a third charge does not affect a pair. Thus \(g=0\) for \(r<R\) and \(g=1\) for \(r>R\), so \(g-1\) is \(-1\) inside one disc. The angular integral of \(e^{iqr\cos\phi}\) is \(2\pi J_0(qr)\). With \(y=qr\) and \(d(yJ_1)/dy=yJ_0\),

\[
\int_0^R2\pi rJ_0(qr)\,dr=\frac{2\pi}{q^2}\big[yJ_1(y)\big]_0^{qR}
=\frac{2\pi R}{q}J_1(qR).
\]

Therefore

\[
\boxed{S(q)=1-x\,h(qR)+O(x^2),\qquad h(y)=\frac{2J_1(y)}{y}} .
\]

Since \(J_1(y)=y/2-y^3/16+\ldots\),

\[
S(q)=1-x\left(1-\frac{q^2R^2}{8}+\ldots\right),\qquad S(0)=1-x .
\]

An implementation should use this series near \(q=0\) to avoid division by zero. At long wavelength the electron senses fluctuations in the number of charges over large areas, and exclusion reduces them. The reduction is partial: a dilute hard core does not make \(S(0)\) vanish.

The derivative is \(h'(y)=-2J_2(y)/y\). It is negative up to the first zero of \(J_2\), which lies beyond the first zero of \(J_1\), at \(y=3.83\). So \(S\) rises steadily from \(1-x\) to 1 at \(qR=3.83\), then slightly exceeds 1. Just beyond that point, exclusion slightly strengthens scattering.

## 3. The next order in density

**Thermal equilibrium.** Let \(a=\pi R^2\), and let \(A(r)\) be the overlap area of two discs of radius \(R\) whose centres are \(r\) apart. In an ensemble with activity \(\zeta\), a third charge is barred from area \(a\) by one charge and from \(2a-A\) by a pair. Hence, for \(r>R\),

\[
n=\zeta(1-\zeta a),\qquad \rho_2=\zeta^2[1-\zeta(2a-A)].
\]

Inverting the first relation gives \(\zeta=n(1+na)\) to this order. Substitution gives

\[
\rho_2=n^2(1+2na)(1-2na+nA)=n^2(1+nA).
\]

**Sequential placement.** Suppose instead that charges arrive at random points, stick if allowed, and never move. With unit attempt rate per area, \(dn/dt=1-na\). A pair can be completed at either end. If one end is occupied, the other is blocked by further charges in an area \(a-A\), so

\[
\frac{d\rho_2}{dt}=2n[1-n(a-A)],\qquad
\frac{d\rho_2}{dn}=2n(1+nA),
\]
\[
\rho_2=n^2\left(1+\tfrac23nA\right).
\]

Both cases are covered by \(g=1+cnA(r)\) outside the core, with \(c=1\) or \(c=2/3\):

\[
S(q)=1-xh(qR)+cn^2\int_R^{2R}2\pi rA(r)J_0(qr)\,dr+O(x^3),
\]
\[
A(r)=2R^2\arccos\frac r{2R}-\frac r2\sqrt{4R^2-r^2}.
\]

At \(q=0\), put \(r=2R\cos(v/2)\). Then \(A=R^2(v-\sin v)\) and \(r\,dr=-R^2\sin v\,dv\), so the integral is

\[
2\pi R^4\int_0^{2\pi/3}(v-\sin v)\sin v\,dv
=2\pi R^4\,\frac{3\sqrt3}{8}.
\]

In equilibrium this gives \(S(0)=1-x+0.4135x^2\). The leading law is common to both histories; the first correction is not.

Explicit configurations show the size of these terms. In 20,000 periodic squares, 49 charges were placed sequentially. For equilibrium, 6000 of these squares received six sweeps of random relocation, the last four being averaged. Over the four wavevectors \((1,0),(0,1),(1,1),(1,-1)\), in units of \(2\pi\) over the box side, the mean \(S\) was:

| \(x\), placement | simulated | first order | second order |
|---|---:|---:|---:|
| 0.196, equilibrium | 0.826 | 0.805 | 0.821 |
| 0.5, equilibrium | 0.602 | 0.512 | 0.607 |
| 0.5, sequential | 0.577 | 0.512 | 0.575 |

At \(x=0.5\) the first-order formula is too low by about 0.09 in equilibrium. For \(x>1\) it would give a negative \(S(0)\), which is impossible. At \(x=0.196\), averaging over wavevectors with \(qR\) from 4.26 to 5.83 gave 1.024 in equilibrium, against 1.022 from first order: the predicted excess is present.

## 4. From structure factor to scattering rate

Take an isotropic band of mass \(m\) and elastic scattering without spin or valley change. The matrix element is \(V(\mathbf q)/\Omega\). The golden rule, with \(\sum_{\mathbf k'}\to\Omega\int d^2k'/(2\pi)^2\), gives

\[
\frac1{\tau_{\rm tr}}=\frac{2\pi n}{\hbar}\int\frac{d^2k'}{(2\pi)^2}
|U|^2S(1-\cos\theta)\,\delta(E_{k'}-E_k).
\]

Using \(k'dk'=(m/\hbar^2)dE_{k'}\) and the symmetry \(\theta\to-\theta\),

\[
\frac1{\tau_{\rm tr}}=\frac{nm}{\pi\hbar^3}\int_0^\pi
|U(q)|^2S(q)(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2 .
\]

The quantum rate \(1/\tau_{\rm q}\) has the same form without \(1-\cos\theta\). It counts all scattering events; the transport rate counts loss of forward momentum. In this Born approximation, correlation multiplies each scattering probability by \(S(q)\).

The angle at which suppression ends obeys \(\sin(\theta_c/2)=3.83/(2kR)\). If \(2kR<3.83\), there is no such angle and all scattering is suppressed, most strongly at small angle. Each rate ratio, correlated to random, is then a weighted mean of \(S\), so

\[
1-x<\frac{\tau^{-1}_{\rm corr}}{\tau^{-1}_{\rm rand}}<1-xh(2kR).
\]

The quantum rate falls by the larger fraction. To see this, let \(w=|U|^2\) and \(f=1-\cos\theta\), with primes marking a second angle. Both \(S\) and \(f\) rise with angle, so

\[
0<\tfrac12\iint ww'(S-S')(f-f')\,d\theta d\theta'
=\int w\int wSf-\int wS\int wf .
\]

Division by \(\int w\int wf\) shows that the transport ratio exceeds the quantum ratio.

Two limits help in testing an implementation. For slow electrons, \(kR\to0\), both ratios tend to \(1-x\). For remote charges at distance \(d\), the potential carries \(e^{-qd}\), so the rate integrals are confined to \(q\) of order \(1/d\). If \(d\gg R\), then \(h\approx1\) over that range and both ratios again tend to \(1-x\), even for fast electrons.

**Charges of several values.** Let charge \(j\) have value \(z_j\), assigned independently of position. Equal-index terms give \(N\langle z^2\rangle\), and the others give \(N\langle z\rangle^2(S-1)\). Relative to random placement the factor is

\[
S_z(q)=1+\frac{\langle z\rangle^2}{\langle z^2\rangle}[S(q)-1].
\]

A neutral mixture with independent signs gains nothing. With 80% positive and 20% negative unit charges, \(\langle z\rangle=0.6\). For the equilibrium configurations at \(x=0.5\) the formula gives \(1-0.36(1-0.602)=0.857\); the simulated value was 0.856. Attraction between opposite charges would violate the independence assumed here.

## 5. A silicon channel

The example uses rough values for a silicon (100) electron channel beneath SiO2 and HfO2: \(n=0.01\ \mathrm{nm^{-2}}\), \(R=2.5\) nm, \(d=1\) nm, electron density \(n_e=0.05\ \mathrm{nm^{-2}}\) (\(5\times10^{12}\ \mathrm{cm^{-2}}\)) and \(m=0.19m_e\). Spin and two valleys give degeneracy \(g_d=4\). Hence

\[
x=\pi(0.01)(2.5)^2=0.196,\qquad
k_F=\sqrt{4\pi n_e/g_d}=0.396\ \mathrm{nm^{-1}},
\]

and \(2k_FR=1.98<3.83\), so every angle is suppressed.

The base model has a thin electron sheet at zero temperature between half-spaces of Si and SiO2, with relative permittivities \(\kappa_s=11.7\) and \(\kappa_o=3.9\). The bare potential of a charge in the oxide, \(e^2e^{-qd}/(2\varepsilon_0\kappa_oq)\), is multiplied at the interface by the transmission factor \(2\kappa_o/(\kappa_o+\kappa_s)\). With \(\bar\kappa=(\kappa_s+\kappa_o)/2=7.8\), the result is \(e^2e^{-qd}/(2\varepsilon_0\bar\kappa q)\).

For \(q\le2k_F\), the static response of the sheet in the random-phase approximation is its density of states \(D=g_dm/(2\pi\hbar^2)\). Dividing by \(1+De^2/(2\varepsilon_0\bar\kappa q)\) gives

\[
U(q)=\frac{e^2}{2\varepsilon_0\bar\kappa}\frac{e^{-qd}}{q+q_s},\qquad
q_s=\frac{e^2D}{2\varepsilon_0\bar\kappa}=1.84\ \mathrm{nm^{-1}} .
\]

The sign of the charge drops out of \(|U|^2\). The first-order structure factor is 0.804 at \(\theta\to0\), 0.810 at 30°, 0.848 at 90° and 0.886 at 180°. Gauss–Legendre integration with 64 angles gives, at \(k_F\):

| | random | correlated | ratio |
|---|---:|---:|---:|
| transport rate (\(10^{12}\ \mathrm{s^{-1}}\)) | 2.31 | 1.98 | 0.857 |
| quantum rate (\(10^{12}\ \mathrm{s^{-1}}\)) | 4.45 | 3.67 | 0.826 |
| mobility \(e\tau_{\rm tr}/m\) (\(\mathrm{cm^2/Vs}\)) | 4013 | 4683 | |

The ratios lie between the bounds 0.804 and 0.886, in the order derived. The second order in density raises the quantum ratio to 0.837 in equilibrium and 0.833 for sequential placement. The smallest angles are suppressed by 20%, but the factor \(1-\cos\theta\) gives them little weight in the mobility.

## 6. What the base model leaves out

Each change below is made separately from the base model. The ratio is correlated to random transport rate; at 300 K it is random to correlated mobility.

| change | ratio | correlated mobility (\(\mathrm{cm^2/Vs}\)) |
|---|---:|---:|
| none | 0.857 | 4683 |
| second order in density, equilibrium | 0.861 | |
| HfO2 and metal gate | 0.858 | 40,200 |
| finite channel thickness | 0.849 | 11,900 |
| 300 K | 0.908 | 4169 |
| soft core of equal area | 0.943 | |

**Gate stack.** The charges sit between 1 nm of SiO2 and \(t=2\) nm of HfO2 (\(\kappa_h=20\)) under an ideal metal. Let the bare potential energy at the channel be \(\varphi_0\). In the oxide, continuity at the silicon gives \(\varphi(s)=\varphi_0[\cosh qs+(\kappa_s/\kappa_o)\sinh qs]\), with \(s\) measured from the channel. In the HfO2, \(\varphi\) vanishes at the metal, so its outward flux is \(Y\varphi(d)\), with \(Y=\kappa_hq\coth qt\). Gauss's law at the charge plane then gives

\[
\varphi_0=\frac{e^2/\varepsilon_0}{Y\left(\cosh qd+\frac{\kappa_s}{\kappa_o}\sinh qd\right)+q(\kappa_o\sinh qd+\kappa_s\cosh qd)} .
\]

For a charge in the channel itself, the same matching gives \(\varphi_{\rm own}=(e^2/\varepsilon_0)/(\kappa_sq+Y_o)\), where

\[
Y_o=\kappa_oq\,\frac{Y+\kappa_oq\tanh qd}{\kappa_oq+Y\tanh qd},\qquad
U=\frac{\varphi_0}{1+D\varphi_{\rm own}} .
\]

The mobility rises by a factor of 8.6, while the ratio hardly moves. The base model is therefore unfit for absolute mobilities in this stack, though the stack itself hardly changes the relative effect of correlation.

**Thickness.** The electron profile is \(P(z)=b^3z^2e^{-bz}/2\), with \(b=3/\bar z\). The centroid \(\bar z=1.60\) nm is that of the lowest state in a triangular well of field \(en_e/(2\varepsilon_0\kappa_s)\). The external potential gains the factor \(\int Pe^{-qz}dz=[b/(b+q)]^3\), and the sheet's own interaction gains \(\iint P(z)P(z')e^{-q|z-z'|}dzdz'\). Changes in the image charges are ignored; including them lowers the correlated mobility from 11,900 to about 8800 \(\mathrm{cm^2/Vs}\) and leaves the ratio at 0.849.

**Temperature.** With Fermi function \(f_E\), the zero-temperature response at Fermi energy \(E\) is averaged with weight \(-\partial f_E/\partial E\), and \(\tau_{\rm tr}\) with weight \(-E\,\partial f_E/\partial E\). The benefit shrinks. Faster electrons reach larger \(q\), where \(S\) is nearer 1. The zero-temperature response is \(D\) for \(q\le2k\) and \(D[1-\sqrt{1-(2k/q)^2}]\) above, with \(k\) the Fermi wavenumber. With screening held at this form for \(k=k_F\) the ratio is 0.914 (0.902 with \(D\) at all \(q\)), so the faster electrons, not the change in screening, reduce the benefit. The changes in the table do not simply combine: finite thickness (with image charges) and 300 K together give 0.868. Suppression at all angles holds below \(\hbar^2(3.83/2R)^2/(2m)=118\) meV, against \(k_BT=26\) meV.

**Soft core.** This is the largest change to the ratio. Suppose the charges repel while mobile and freeze at temperature \(T_f\). With a gate image in a uniform medium of permittivity \((\kappa_o+\kappa_h)/2\), the repulsion divided by \(k_BT_f\) is

\[
v(r)=\ell\left(\frac1r-\frac1{\sqrt{r^2+4t^2}}\right),\qquad
\ell=\frac{e^2}{2\pi\varepsilon_0(\kappa_o+\kappa_h)k_BT_f}.
\]

To first order in density,
\[
S(q)=1-n\int_0^\infty2\pi r(1-e^{-v})J_0(qr)\,dr .
\]
Choosing \(T_f=1476\) K makes the excluded area at \(q=0\) equal to \(\pi R^2\). This value is fitted for the comparison; it is hotter than usual anneals of such a stack and is no estimate of a real freezing temperature. At large \(r\), \(1-e^{-v}\approx2\ell t^2/r^3\). At small \(q\), well below \(0.1\ \mathrm{nm^{-1}}\) here, this tail makes \(S\) rise linearly:

\[
S(q)-S(0)\approx4\pi n\ell t^2q\int_0^\infty\frac{1-J_0(y)}{y^2}dy
=4\pi n\ell t^2q .
\]

The integral is 1, by parts and \(\int_0^\infty J_1(y)dy/y=1\). A hard core has only a quadratic rise. At equal \(S(0)\), the soft core loses its suppression sooner. Wavenumbers below \(0.1\ \mathrm{nm^{-1}}\) carry under 1% of the transport rate, which is set at larger \(q\), where the rise is slower than linear but the gap persists: at \(q=0.3\ \mathrm{nm^{-1}}\), \(S\) is 0.90 against 0.82 for the hard core. The drop in transport rate is 6% instead of 14%. A hard radius fitted to \(S(0)\) alone can overstate the mobility gain.

**Further limits.** At 300 K, filling the two lowest levels of each valley ladder in the same triangular well leaves 61% of the electrons in the lowest subband. This share depends on the well: a self-consistent Hartree potential gives 52% to 62%, and a centroid of 1.5 to 1.4 nm, for depletion charges of \(2\times10^{11}\) to \(10^{12}\ \mathrm{cm^{-2}}\). The others have different profiles and, in part, different masses; their scattering is not included. The Born s-wave phase shift is 0.38 rad, so the Born rate is not exact. Solving the radial equation for the base-model \(U(q)\), taken at all \(q\), lowers the single-charge transport rate by 17% for a repulsive charge and leaves it nearly unchanged for an attractive one; weighting these cross sections with \(S(q)\) leaves the ratio at 0.857. Nonlinear screening is not included. The product of \(k_F\) and the transport mean free path is 48, which favours treating successive collisions as independent. This value counts these charges alone; a total mobility of 300 \(\mathrm{cm^2/Vs}\) would give about 3.

**Beside a real device.** Charge densities of \(10^{12}\) to \(10^{13}\ \mathrm{cm^{-2}}\) and an oxide interlayer near 1 nm are rough typical figures for such stacks. The exclusion radius is an assumption of the example. Total electron mobilities are roughly a few hundred \(\mathrm{cm^2/Vs}\), far below the values here, which omit phonons, roughness and other charges. If rates add and the total is 300, the base-model change, \(1/4013-1/4683\), alters the total by about 1%. At \(10^{13}\ \mathrm{cm^{-2}}\) with the same \(R\), \(x\) is near 2 and the dilute formula cannot be used. Within its range, it should be applied to charges of predominantly one sign, with a pair correlation that is known or justified.
